# Solid Harmonics from Powers of a Null Linear Form: a numerical check

```python
"""Null vectors, spinors and Cartesian solid harmonics.

Result under test: for a = ((v^2-u^2)/2, -i(u^2+v^2)/2, u v), a.a = 0 and
  exp(a.r) = sum_lm sqrt(4 pi/(2l+1)) u^(l+m) v^(l-m) r^l Y_lm
                    / sqrt((l+m)! (l-m)!),
  r^l Y_lm = sqrt((2l+1)(l+m)!(l-m)!/(4 pi))
             * sum (-(x+iy)/2)^p ((x-iy)/2)^q z^s / (p! q! s!),
with p-q = m and p+q+s = l.
Symbols: (u, v) complex spinor; a null vector; r = (x, y, z) position;
Y_lm orthonormal spherical harmonics with Condon-Shortley phase.
The dot product has no complex conjugation. L is in units of hbar.
"""
from math import factorial, pi, sqrt
import numpy as np
import sympy as sp
from scipy.special import lpmv


def null_vector(u, v):
    return np.array([(v*v - u*u)/2, -1j*(u*u + v*v)/2, u*v])


def cartesian_sum(l, m, plus, minus, z):
    """Sum over p, q, s; plus = x+iy and minus = x-iy."""
    total = 0
    for q in range(l + 1):
        p = q + m
        s = l - p - q
        if p >= 0 and s >= 0:
            weight = factorial(p)*factorial(q)*factorial(s)
            total = total + (-plus/2)**p * (minus/2)**q * z**s / weight
    return total


def norm(l, m):
    return sqrt((2*l + 1)*factorial(l + m)*factorial(l - m)/(4*pi))


def solid(l, m, x, y, z):
    return norm(l, m)*cartesian_sum(l, m, x + 1j*y, x - 1j*y, z)


def standard_solid(l, m, x, y, z):
    """r^l Y_lm from associated Legendre functions and azimuthal phase."""
    r = np.sqrt(x*x + y*y + z*z)
    k = abs(m)
    factor = sqrt((2*l + 1)/(4*pi)*factorial(l - k)/factorial(l + k))
    value = factor*lpmv(k, l, z/r)*np.exp(1j*k*np.arctan2(y, x))
    if m < 0:
        value = (-1)**k*np.conj(value)
    return r**l*value


def spinor_weight(l, m, u, v):
    root = sqrt(factorial(l + m)*factorial(l - m))
    return sqrt(4*pi/(2*l + 1))*u**(l + m)*v**(l - m)/root


rng = np.random.default_rng(7)

# Laplacian of a power for a general, not necessarily null, vector
x, y, z, u, v = sp.symbols("x y z u v")
ax, ay, az = sp.symbols("ax ay az")


def laplacian(f):
    return sp.diff(f, x, 2) + sp.diff(f, y, 2) + sp.diff(f, z, 2)


linear = ax*x + ay*y + az*z
for l in range(2, 6):
    claim = l*(l - 1)*(ax**2 + ay**2 + az**2)*linear**(l - 2)
    assert sp.expand(laplacian(sp.expand(linear**l)) - claim) == 0

# Spinor form: harmonic powers and the action of angular momentum
form = (v**2 - u**2)/2*x - sp.I*(u**2 + v**2)/2*y + u*v*z


def angular(f):
    lx = -sp.I*(y*sp.diff(f, z) - z*sp.diff(f, y))
    ly = -sp.I*(z*sp.diff(f, x) - x*sp.diff(f, z))
    lz = -sp.I*(x*sp.diff(f, y) - y*sp.diff(f, x))
    return lx + sp.I*ly, lx - sp.I*ly, lz


for l in range(1, 4):
    power = sp.expand(form**l)
    assert sp.expand(laplacian(power)) == 0
    raised, lowered, projected = angular(power)
    du, dv = sp.diff(power, u), sp.diff(power, v)
    assert sp.expand(raised - v*du) == 0
    assert sp.expand(lowered - u*dv) == 0
    assert sp.expand(projected - (u*du - v*dv)/2) == 0

# Every null vector has a spinor, including the case v = 0
null_cases = [np.array([1, 1j, 0])]
for _ in range(20):
    basis, _unused = np.linalg.qr(rng.normal(size=(3, 3)))
    null_cases.append(1.7*(basis[:, 0] + 1j*basis[:, 1]))
for a_case in null_cases:
    v_case = np.sqrt(complex(a_case[0] + 1j*a_case[1]))
    if abs(v_case) > 1e-12:
        u_case = a_case[2]/v_case
    else:
        u_case = np.sqrt(complex(-(a_case[0] - 1j*a_case[1])))
    assert np.allclose(null_vector(u_case, v_case), a_case, atol=1e-11)

# Explicit polynomials against Legendre functions, at random points
points = rng.normal(size=(3, 25))
for l in range(8):
    for m in range(-l, l + 1):
        assert np.allclose(solid(l, m, *points),
                           standard_solid(l, m, *points),
                           rtol=1e-9, atol=1e-9)

# Ladder relations and harmonicity of the explicit polynomials
spot = {x: sp.Rational(3, 10), y: sp.Rational(-7, 10), z: sp.Rational(6, 5)}
spot_numbers = [float(spot[c]) for c in (x, y, z)]
for l in range(1, 5):
    for m in range(-l, l + 1):
        poly = sp.expand(cartesian_sum(l, m, x + sp.I*y, x - sp.I*y, z))
        assert sp.expand(laplacian(poly)) == 0
        images = [norm(l, m)*complex(sp.N(g.subs(spot)))
                  for g in angular(poly)]
        for image, step in ((images[0], 1), (images[1], -1)):
            target = 0
            if abs(m + step) <= l:
                ladder = sqrt((l - step*m)*(l + step*m + 1))
                target = ladder*solid(l, m + step, *spot_numbers)
            assert abs(image - target) < 1e-10
        assert abs(images[2] - m*solid(l, m, *spot_numbers)) < 1e-10

# Dimension of the harmonic polynomials from the rank of the Laplacian
dimensions = []
for l in range(7):
    powers = [(i, j, l - i - j) for i in range(l + 1)
              for j in range(l + 1 - i)]
    lower = [(i, j, l - 2 - i - j) for i in range(l - 1)
             for j in range(l - 1 - i)]
    rank = 0
    if lower:
        matrix = np.zeros((len(lower), len(powers)))
        for column, exponents in enumerate(powers):
            for axis in range(3):
                n = exponents[axis]
                if n >= 2:
                    reduced = list(exponents)
                    reduced[axis] -= 2
                    matrix[lower.index(tuple(reduced)), column] += n*(n - 1)
        rank = np.linalg.matrix_rank(matrix)
    dimensions.append(len(powers) - int(rank))
    assert dimensions[-1] == 2*l + 1

# Gaussian integral with a complex linear term
nodes, weights = np.polynomial.hermite.hermgauss(40)
c = np.array([0.6 + 0.3j, -0.4 + 0.8j, 0.5 - 0.2j])
gauss = np.prod([np.sum(weights*np.exp(component*nodes)) for component in c])
assert abs(gauss - pi**1.5*np.exp(np.sum(c*c)/4)) < 1e-10

# Integrals over the unit sphere
cosines, w_cos = np.polynomial.legendre.leggauss(16)
angles = 2*pi*np.arange(32)/32
ct, ph = np.meshgrid(cosines, angles, indexing="ij")
st = np.sqrt(1 - ct**2)
sphere = np.array([(st*np.cos(ph)).ravel(), (st*np.sin(ph)).ravel(),
                   ct.ravel()])
w_sphere = np.repeat(w_cos, 32)*2*pi/32
s1 = np.array([0.7 + 0.2j, -0.3 + 0.5j])
s2 = np.array([0.4 - 0.6j, 0.8 + 0.1j])
a1, a2 = null_vector(*s1), null_vector(*s2)
overlap = np.sum(np.conj(a1)*a2)
assert abs(overlap - np.vdot(s1, s2)**2/2) < 1e-12
for l in range(6):
    for k in range(6):
        integral = np.sum(w_sphere*(np.conj(a1) @ sphere)**l
                          * (a2 @ sphere)**k)
        odd_product = int(np.prod(np.arange(1, 2*l + 2, 2)))
        claim = 4*pi*factorial(l)/odd_product*overlap**l if l == k else 0
        assert abs(integral - claim) < 1e-11
table = np.array([solid(l, m, *sphere) for l in range(6)
                  for m in range(-l, l + 1)])
gram = (np.conj(table)*w_sphere) @ table.T
gram_error = np.max(np.abs(gram - np.eye(len(table))))
assert gram_error < 1e-11

# Generating function with independently computed spherical harmonics
for _ in range(5):
    uu, vv = rng.normal(size=2) + 1j*rng.normal(size=2)
    place = rng.normal(size=3)
    place /= np.linalg.norm(place)
    series = sum(spinor_weight(l, m, uu, vv)*standard_solid(l, m, *place)
                 for l in range(36) for m in range(-l, l + 1))
    assert abs(series - np.exp(null_vector(uu, vv) @ place)) < 1e-8


def show(number, digits=6):
    number = complex(number)
    re, im = round(number.real, digits) + 0.0, round(number.imag, digits) + 0.0
    return f"{re:.{digits}f} {im:+.{digits}f}i"


print("Explicit polynomials, P = x+iy, M = x-iy (unit: length^l)")
P, M = sp.symbols("P M")
for l in range(1, 4):
    for m in range(l + 1):
        expression = sp.expand(cartesian_sum(l, m, P, M, z))
        denominator, cleared = sp.Poly(expression, P, M, z).clear_denoms(
            convert=True)
        content, primitive = cleared.primitive()
        scale = sp.Rational(int(content), int(denominator))
        squared = sp.Rational((2*l + 1)*factorial(l + m)*factorial(l - m),
                              4)*scale**2
        px, py, pz = spot_numbers
        value = complex(sp.N(primitive.as_expr().subs(
            {P: px + sp.I*py, M: px - sp.I*py, z: pz})))
        assert abs(sqrt(float(squared)/pi)*value
                   - standard_solid(l, m, px, py, pz)) < 1e-10
        print(f"l={l} m={m}: sqrt(({squared})/pi) * ({primitive.as_expr()})")

position = np.array([1.0, 2.0, 2.0])
u0, v0 = 1.0, 0.5
a0 = null_vector(u0, v0)
dot = a0 @ position
radius = np.linalg.norm(position)
print("position x, y, z =", *position, "nm")
print(f"distance r = {radius:.4f} nm")
print(f"spinor u = {u0}, v = {v0} nm^(-1/2)")
for name, component in zip("xyz", a0):
    print(f"a_{name} = {show(component)} nm^-1")
print(f"a.a = {show(np.sum(a0*a0))} nm^-2")
print(f"a.r = {show(dot)} (dimensionless)")
print("l = 3: m | r^3 Y_3m in nm^3 | spinor weight in nm^-3 | product")
total = 0
square_sum = 0
for m in range(-3, 4):
    harmonic = solid(3, m, *position)
    weight = spinor_weight(3, m, u0, v0)
    total += weight*harmonic
    square_sum += abs(harmonic)**2
    print(f"{m:+d} | {show(harmonic)} | {weight:.6f} | "
          f"{show(weight*harmonic)}")
assert abs(total - dot**3/6) < 1e-12
sum_rule = 7*radius**6/(4*pi)
assert abs(square_sum - sum_rule) < 1e-9
print(f"sum of products = {show(total)} (dimensionless)")
print(f"(a.r)^3/3! = {show(dot**3/6)} (dimensionless)")
print(f"sum over m of |r^3 Y_3m|^2 = {square_sum:.6f} nm^6")
print(f"7 r^6/(4 pi) = {sum_rule:.6f} nm^6")

exact = np.exp(dot)
print(f"exp(a.r) = {show(exact, 8)} (dimensionless)")
partial = 0
for l in range(13):
    partial += sum(spinor_weight(l, m, u0, v0)
                   * standard_solid(l, m, *position)
                   for m in range(-l, l + 1))
    if l in (2, 4, 6, 8, 12):
        print(f"series to l = {l}: {show(partial, 8)}, "
              f"error {abs(partial - exact):.2e} (dimensionless)")
assert abs(partial - exact) < 1e-7
print("dimension of harmonic polynomials, l = 0..6:", *dimensions)
print(f"largest orthonormality error, l <= 5: {gram_error:.1e}")
print("no test failed")
```

Output:

```
Explicit polynomials, P = x+iy, M = x-iy (unit: length^l)
l=1 m=0: sqrt((3/4)/pi) * (z)
l=1 m=1: sqrt((3/8)/pi) * (-P)
l=2 m=0: sqrt((5/16)/pi) * (-M*P + 2*z**2)
l=2 m=1: sqrt((15/8)/pi) * (-P*z)
l=2 m=2: sqrt((15/32)/pi) * (P**2)
l=3 m=0: sqrt((7/16)/pi) * (-3*M*P*z + 2*z**3)
l=3 m=1: sqrt((21/64)/pi) * (M*P**2 - 4*P*z**2)
l=3 m=2: sqrt((105/32)/pi) * (P**2*z)
l=3 m=3: sqrt((35/64)/pi) * (-P**3)
position x, y, z = 1.0 2.0 2.0 nm
distance r = 3.0000 nm
spinor u = 1.0, v = 0.5 nm^(-1/2)
a_x = -0.375000 +0.000000i nm^-1
a_y = 0.000000 -0.625000i nm^-1
a_z = 0.500000 +0.000000i nm^-1
a.a = 0.000000 +0.000000i nm^-2
a.r = 0.625000 -1.250000i (dimensionless)
l = 3: m | r^3 Y_3m in nm^3 | spinor weight in nm^-3 | product
-3 | -4.589462 +0.834448i | 0.000780 | -0.003581 +0.000651i
-2 | -6.131913 -8.175884i | 0.003822 | -0.023438 -0.031250i
-1 | 3.554982 -7.109964i | 0.012087 | 0.042969 -0.085938i
+0 | -5.224469 +0.000000i | 0.027914 | -0.145833 +0.000000i
+1 | -3.554982 -7.109964i | 0.048348 | -0.171875 -0.343750i
+2 | -6.131913 +8.175884i | 0.061155 | -0.375000 +0.500000i
+3 | 4.589462 +0.834448i | 0.049933 | 0.229167 +0.041667i
sum of products = -0.447591 +0.081380i (dimensionless)
(a.r)^3/3! = -0.447591 +0.081380i (dimensionless)
sum over m of |r^3 Y_3m|^2 = 406.083837 nm^6
7 r^6/(4 pi) = 406.083837 nm^6
exp(a.r) = 0.58909973 -1.77293668i (dimensionless)
series to l = 2: 1.03906250 -2.03125000i, error 5.19e-01 (dimensionless)
series to l = 4: 0.54696655 -1.79728190i, error 4.87e-02 (dimensionless)
series to l = 6: 0.58923618 -1.77072472i, error 2.22e-03 (dimensionless)
series to l = 8: 0.58914621 -1.77297357i, error 5.93e-05 (dimensionless)
series to l = 12: 0.58909973 -1.77293667i, error 1.30e-08 (dimensionless)
dimension of harmonic polynomials, l = 0..6: 1 3 5 7 9 11 13
largest orthonormality error, l <= 5: 1.9e-15
no test failed
```
